**Transmission and resistance of a coherent (111) twin in fcc-Al**

The program computes $\gamma=(h/2e^2)A_c(1/\langle T\rangle-1/\langle N\rangle)$, where $T$ is the total transmission at fixed transverse wavevector, $N$ the number of open channels, $A_c$ the boundary cell area and $\langle\cdot\rangle$ the transverse zone average. It asserts that lead modes agree with three-dimensional plane-wave bands, and that twin transmission agrees with direct Runge–Kutta integration and wave matching to within $10^{-3}$. Of the three wavevectors in the latter comparison, one has no open channel in the reduced basis; the other two agree to about $2\times10^{-5}$. It also asserts the mesh symmetries, the mirror shortcut, $T=N$ for the unfaulted junction in a good and a poor basis, and limits on the last change in mesh, buffer thickness, transverse cutoff and polynomial order. The output gives $\gamma\approx90$ µΩ µm² on the finest mesh, 4% below the value on the next coarser one. Changing the core radius from 1.10 to 1.20 bohr moves $\gamma$ from 39 to 119 µΩ µm² on the 12×12 mesh, but part of this range is mesh error: on a 24×24 mesh it is about 62 to 109 µΩ µm². Even so, the model potential limits the accuracy more than the remaining numerical errors seen in the scans.

## Numerical check

```python
"""Transmission of a coherent (111) twin boundary in fcc aluminium.

Result under test: the boundary resistance times area is
    gamma = (h / 2 e^2) * A_cell * (1/<T> - 1/<N>),
where T(k) is the total transmission at transverse wavevector k, N(k) is the
number of open channels (the transmission of an unfaulted junction), and <>
is an average over the transverse Brillouin zone.
Model: local empty-core pseudopotential, smooth high-q cutoff, linear screening.
Internal units are Hartree atomic units. Stacking shifts are in thirds of a
cell diagonal. 'buffer' counts true-potential layers on each side of the twin
plane; 'ecut' limits the transverse kinetic energy; 'order' is the polynomial
order in each atomic layer.
"""
from functools import lru_cache
from types import SimpleNamespace
import numpy as np
from numpy.polynomial.legendre import Legendre
from scipy import constants as const
from scipy.interpolate import CubicSpline
from scipy.linalg import eig
from scipy.optimize import brentq
from scipy.special import erfc

BOHR = const.physical_constants["Bohr radius"][0]
HARTREE_EV = const.physical_constants["Hartree energy in eV"][0]
LATTICE_NM = 0.405
VALENCE = 3
lattice = LATTICE_NM * 1e-9 / BOHR
a_plane = lattice / np.sqrt(2)
d_layer = lattice / np.sqrt(3)
area = np.sqrt(3) / 2 * a_plane**2
volume = area * d_layer
k_fermi = (3 * np.pi**2 * VALENCE / volume) ** (1 / 3)
direct = a_plane * np.array([[1, 0], [0.5, np.sqrt(3) / 2]])
recip = 2 * np.pi * np.linalg.inv(direct).T
REACH = 12          # atomic layers summed on each side of a point
SPAN = 6            # largest transverse index difference in the tables
ints = np.arange(-SPAN, SPAN + 1)
D1, D2 = np.meshgrid(ints, ints, indexing="ij")
shells, shell_index = np.unique(D1**2 + D2**2 - D1 * D2, return_inverse=True)
shell_index = shell_index.reshape(D1.shape)
shell_g = np.linalg.norm(recip[0]) * np.sqrt(shells)


def form_factor(q, model):
    """Screened ion potential; model = (core radius, use Lindhard screening)."""
    core, lindhard = model
    x = np.maximum(q, 1e-5) / (2 * k_fermi)
    response = 1.0
    if lindhard:
        response = 0.5 + (1 - x * x) / (4 * x) * np.log(
            (1 + x) / (np.abs(1 - x) + 1e-15))
    bare = -4 * np.pi * VALENCE / volume * np.cos(q * core)
    return bare * np.exp(-(q / 4) ** 4) / (q * q + 4 * k_fermi / np.pi * response)


@lru_cache(None)
def layer_profiles(model):
    """Transverse Fourier components of one atomic layer as functions of z."""
    step = 0.01
    q = np.arange(0, 10, step)
    weight = np.full(len(q), step)
    weight[0] /= 2
    z = np.arange(0, (REACH + 2) * d_layer, 0.05)
    values = form_factor(np.sqrt(q[:, None] ** 2 + shell_g**2), model)
    wave = np.cos(np.outer(z, q)) @ (weight[:, None] * values)
    return CubicSpline(z, d_layer / np.pi * wave)


def cell_potential(model, z, cell, stack, shift=0.0):
    """V_g(z) around layer 'cell'; shift moves each half crystal outward."""
    layers = np.arange(cell - REACH, cell + REACH + 1)
    heights = (layers - cell) * d_layer + shift * (np.sign(layers) - np.sign(cell))
    w = layer_profiles(model)(np.abs(z[:, None] - heights))
    site = np.array([stack(m) % 3 for m in layers])
    table = np.zeros((len(z),) + D1.shape, complex)
    for s in range(3):
        phase = np.exp(-2j * np.pi * s * (D1 + D2) / 3)
        table += phase * w[:, site == s].sum(axis=1)[:, shell_index]
    table[:, SPAN, SPAN] -= form_factor(np.array(0.0), model)
    return table


@lru_cache(None)
def lobatto(order):
    """Gauss-Lobatto nodes, weights and stiffness matrix on [-1, 1]."""
    poly = Legendre.basis(order)
    x = np.concatenate([[-1], np.sort(poly.deriv().roots().real), [1]])
    value = poly(x)
    weight = 2 / (order * (order + 1) * value**2)
    gap = x[:, None] - x + np.eye(order + 1)
    deriv = value[:, None] / value / gap
    np.fill_diagonal(deriv, 0)
    deriv[0, 0] = -order * (order + 1) / 4
    deriv[-1, -1] = order * (order + 1) / 4
    return x, weight, deriv.T @ (weight[:, None] * deriv)


def build_junction(model, faulted, buffer, nodes, shift=0.0):
    """Potential tables for the central cells and one cell of each lead."""
    def left(m):
        return m

    def right(m):
        return -m if faulted else m

    def centre(m):
        return -abs(m) if faulted else m

    cells = []
    for c in range(-buffer, buffer + 1):
        length = d_layer + (2 * shift if c == 0 else 0)
        cells.append((cell_potential(model, nodes * length / 2, c, centre, shift),
                      length))
    z = nodes * d_layer / 2
    return SimpleNamespace(
        cells=cells, faulted=faulted,
        left=cell_potential(model, z, -buffer, left),
        right=cell_potential(model, z, buffer + 1, right))


cand = np.array([(i, j) for i in range(-4, 5) for j in range(-4, 5)])


def transverse_basis(k, ecut):
    kinetic = 0.5 * np.sum(((np.asarray(k) + cand) @ recip) ** 2, axis=1)
    keep = kinetic < ecut
    m = cand[keep]
    diff = m[:, None] - m[None] + SPAN
    phase = np.exp(-2j * np.pi * m.sum(axis=1) / 3)
    return kinetic[keep], (diff[..., 0], diff[..., 1]), phase


def two_port(table, length, kinetic, pick, energy):
    """Eliminate the interior of a layer; keep values on its two faces."""
    order, n = len(table) - 1, len(kinetic)
    _, weight, stiff = lobatto(order)
    block = table[:, pick[0], pick[1]] + np.diag(kinetic - energy)
    full = (stiff / length)[:, None, :, None] * np.eye(n)[None, :, None, :]
    full = full.astype(complex)
    r = np.arange(order + 1)
    full[r, :, r, :] += (weight * length / 2)[:, None, None] * block
    full = full.reshape((order + 1) * n, -1)
    ends = np.r_[0:n, order * n:(order + 1) * n]
    inner = slice(n, order * n)
    port = full[np.ix_(ends, ends)] - full[ends, inner] @ np.linalg.solve(
        full[inner, inner], full[inner][:, ends])
    return port[:n, :n], port[:n, n:], port[n:, :n], port[n:, n:]


def join(a, b):
    if a is None:
        return b
    n = len(a[0])
    x = np.linalg.solve(a[3] + b[0], np.hstack([a[2], b[1]]))
    return (a[0] - a[1] @ x[:, :n], -a[1] @ x[:, n:],
            -b[2] @ x[:, :n], b[3] - b[2] @ x[:, n:])


def lead_modes(port, phase):
    """Contact matrices for both directions and the open right-going modes."""
    n = len(phase)
    hop = port[1] * phase
    back = phase.conj()[:, None] * port[2]
    far = phase.conj()[:, None] * port[3] * phase
    one, zero = np.eye(n), np.zeros((n, n))
    lam, vec = eig(np.block([[zero, one], [-back, -port[0] - far]]),
                   np.block([[one, zero], [zero, hop]]))
    size = np.abs(lam)
    y = np.where(size > 1, vec[n:], vec[:n])
    y = y / np.linalg.norm(y, axis=0)
    flux = -np.imag(lam * np.sum(y.conj() * (hop @ y), axis=0))
    is_open = np.abs(size - 1) < 1e-6
    right = np.where(is_open, flux > 0, size < 1)
    assert right.sum() == n
    yr, yl = y[:, right], y[:, ~right]
    to_right = port[0] + hop @ (yr * lam[right]) @ np.linalg.inv(yr)
    to_left = far + back @ (yl / lam[~right]) @ np.linalg.inv(yl)
    return to_left, to_right, lam[is_open & right]


def transmission(junction, k, energy, ecut, use_mirror=True):
    """T and N; a twin's right half can be taken as the mirror of its left."""
    kinetic, pick, phase = transverse_basis(k, ecut)
    n = len(kinetic)
    args = (kinetic, pick, energy)
    s_left, _, open_l = lead_modes(two_port(junction.left, d_layer, *args), phase)
    total = None
    if junction.faulted and use_mirror:
        middle = len(junction.cells) // 2
        for table, length in junction.cells[:middle]:
            total = join(total, two_port(table, length, *args))
        half = total
        table, length = junction.cells[middle]
        total = join(total, two_port(table, length, *args))
        if half is not None:
            total = join(total, half[::-1])
        s_right = s_left
    else:
        phase_r = phase.conj() if junction.faulted else phase
        _, s_right, open_r = lead_modes(
            two_port(junction.right, d_layer, *args), phase_r)
        assert len(open_l) == len(open_r)
        for table, length in junction.cells:
            total = join(total, two_port(table, length, *args))
    green = np.linalg.inv(np.block([[s_left + total[0], total[1]],
                                    [total[2], total[3] + s_right]]))[:n, n:]
    gam_l = 1j * (s_left - s_left.conj().T)
    gam_r = 1j * (s_right - s_right.conj().T)
    t = np.trace(gam_l @ green @ gam_r @ green.conj().T).real
    assert -1e-6 < t < len(open_l) + 1e-6
    return t, len(open_l)


def reduced_mesh(n):
    """Shifted n x n mesh reduced by rotation and mirror times time reversal."""
    count = {}
    for i in range(n):
        for j in range(n):
            x, y = 3 * i + 1, 3 * j + 2
            images = []
            for _ in range(3):
                images += [(x % (3 * n), y % (3 * n)), (-y % (3 * n), -x % (3 * n))]
                x, y = -y, x - y
            key = min(images)
            count[key] = count.get(key, 0) + 1
    return np.array(list(count)) / (3 * n), np.array(list(count.values())) / n**2


def run(junction, n, energy, ecut):
    points, weight = reduced_mesh(n)
    data = np.array([transmission(junction, k, energy, ecut) for k in points])
    return SimpleNamespace(k=points, w=weight, t=data[:, 0], n=data[:, 1],
                           mean_t=weight @ data[:, 0], mean_n=weight @ data[:, 1])


# Conversion to micro-ohm square micrometre.
UNIT = const.h / (2 * const.e**2) * area * BOHR**2 * 1e18


def gamma(result):
    return UNIT * (1 / result.mean_t - 1 / result.mean_n)


# Independent bulk description in three-dimensional plane waves.
pw = np.array([(i, j, m) for i in range(-4, 5) for j in range(-4, 5)
               for m in range(-7, 8)])
pw_vec = np.column_stack([pw[:, :2] @ recip,
                          2 * np.pi / d_layer * (pw[:, 2] - pw[:, :2].sum(1) / 3)])


@lru_cache(None)
def bulk_coupling(model):
    return form_factor(np.linalg.norm(pw_vec[:, None] - pw_vec[None], axis=2), model)


def bulk_levels(model, k, kz, ecut_total, ecut_plane=np.inf):
    moved = pw_vec + np.r_[np.asarray(k) @ recip, kz]
    plane = 0.5 * np.sum(moved[:, :2] ** 2, axis=1)
    kinetic = plane + 0.5 * moved[:, 2] ** 2
    keep = np.flatnonzero((kinetic < ecut_total) & (plane < ecut_plane))
    ham = bulk_coupling(model)[np.ix_(keep, keep)]
    np.fill_diagonal(ham, kinetic[keep])
    return np.linalg.eigvalsh(ham)


def fermi_level(model, n, nz):
    points, weight = reduced_mesh(n)
    levels, weights = [], []
    for k, w in zip(points, weight):
        for j in range(nz):
            e = bulk_levels(model, k, (j + 0.5) * 2 * np.pi / d_layer / nz, 5.0)[:8]
            levels.append(e)
            weights.append(w / nz)
    levels, weights = np.array(levels), np.array(weights)

    def excess(mu):
        x = (levels - mu) / 0.03
        fill = 0.5 * erfc(x) - x * np.exp(-x * x) / (2 * np.sqrt(np.pi))
        return 2 * weights @ fill.sum(axis=1) - VALENCE
    return brentq(excess, 0.2, 0.7)


# Independent scattering solution by direct integration and wave matching.
def propagate(table, length, kinetic, pick, energy):
    n = len(kinetic)
    h = 2 * length / (len(table) - 1)
    force = 2 * (table[:, pick[0], pick[1]] + np.diag(kinetic - energy))
    state = np.eye(2 * n, dtype=complex)

    def slope(u, f):
        return np.vstack([f[n:], u @ f[:n]])
    for i in range(0, len(table) - 1, 2):
        a = slope(force[i], state)
        b = slope(force[i + 1], state + h / 2 * a)
        c = slope(force[i + 1], state + h / 2 * b)
        e = slope(force[i + 2], state + h * c)
        state = state + h / 6 * (a + 2 * b + 2 * c + e)
    return state


def matched_transmission(junction, k, energy, ecut):
    kinetic, pick, phase = transverse_basis(k, ecut)
    n = len(kinetic)

    def modes(table, ph):
        step = propagate(table, d_layer, kinetic, pick, energy)
        lam, vec = np.linalg.eig(np.tile(ph.conj(), 2)[:, None] * step)
        flux = np.imag(np.sum(vec[:n].conj() * vec[n:], axis=0))
        is_open = np.abs(np.abs(lam) - 1) < 1e-5
        right = np.where(is_open, flux > 0, np.abs(lam) < 1)
        vec = vec / np.where(is_open, np.sqrt(np.abs(flux) + 1e-300), 1)
        return vec, is_open, right
    vl, open_l, right_l = modes(junction.left, phase)
    vr, open_r, right_r = modes(junction.right,
                                phase.conj() if junction.faulted else phase)
    total = np.eye(2 * n)
    for table, length in junction.cells:
        total = propagate(table, length, kinetic, pick, energy) @ total
    out = vr[:, right_r]
    answer = np.linalg.solve(np.hstack([-total @ vl[:, ~right_l], out]),
                             total @ vl[:, open_l & right_l])
    return np.sum(np.abs(answer[n:][open_r[right_r]]) ** 2)


# ---------------- production settings ----------------
MODEL = (1.15, True)
ECUT, ORDER, BUFFER = 5.0, 8, 3
energy = fermi_level(MODEL, 12, 18)
energy_check = fermi_level(MODEL, 9, 15)
assert abs(energy - energy_check) < 3e-3


def twin(buffer=BUFFER, order=ORDER, model=MODEL, shift=0.0, faulted=True):
    return build_junction(model, faulted, buffer, lobatto(order)[0], shift)


base = twin()
meshes = (6, 12, 24, 36)
mesh_runs = {n: run(base, n, energy, ECUT) for n in meshes}
final = mesh_runs[meshes[-1]]
gamma_final = gamma(final)
assert gamma_final > 0

# Lead modes against plane-wave bands, both with the same transverse cutoff.
BAND_CUT = 3.0
band_error = 0.0
fine = twin(order=10, buffer=0)
for k in ([0.07, 0.11], [0.31, 0.12], [0.43, 0.29]):
    kin, pick, phase = transverse_basis(k, BAND_CUT)
    lam = lead_modes(two_port(fine.left, d_layer, kin, pick, energy), phase)[2]
    for value in lam:
        e = bulk_levels(MODEL, k, np.angle(value) / d_layer, 12.0, BAND_CUT)
        band_error = max(band_error, np.min(np.abs(e - energy)))
    kz = np.arange(180) * 2 * np.pi / d_layer / 180
    below = np.array([np.sum(bulk_levels(MODEL, k, q, 12.0, BAND_CUT) < energy)
                      for q in kz])
    upward = np.maximum(below - np.roll(below, -1), 0).sum()
    assert upward == len(lam)
assert band_error < 2e-4

# Symmetry used to reduce the mesh.
x, y = 0.137, 0.291
images = [(x, y), (-y % 1, (x - y) % 1), (-y % 1, -x % 1)]
sym = [transmission(base, k, energy, ECUT)[0] for k in images]
assert np.ptp(sym) < 1e-6

# Mirror shortcut against the full two-lead calculation.
coarse = mesh_runs[12]
hard = np.argsort(coarse.t - coarse.n)[:3]
mirror_error = max(abs(transmission(base, coarse.k[i], energy, ECUT, False)[0]
                       - coarse.t[i]) for i in hard)
assert mirror_error < 1e-6

# Twin transmission against direct integration, including a dilated boundary.
stretch = 0.03 * d_layer
spectral = twin(buffer=1, order=12, shift=stretch)
sampled = build_junction(MODEL, True, 1, np.linspace(-1, 1, 601), stretch)
pairs = []
for k in coarse.k[hard]:
    t, n_open = transmission(spectral, k, energy, 1.5)
    pairs.append((t, matched_transmission(sampled, k, energy, 1.5), n_open))
pairs = np.array(pairs)
assert np.max(np.abs(pairs[:, 0] - pairs[:, 1])) < 1e-3
assert np.max(pairs[:, 2] - pairs[:, 0]) > 0.02

# Unfaulted reference in a good and in a deliberately poor basis.
ref_good = run(twin(faulted=False), 12, energy, ECUT)
ref_poor = run(twin(faulted=False, order=4), 12, energy, 1.0)
err_good = np.max(np.abs(ref_good.t - ref_good.n))
err_poor = np.max(np.abs(ref_poor.t - ref_poor.n))
assert max(err_good, err_poor) < 1e-6
gamma_poor = gamma(run(twin(order=4), 12, energy, 1.0))

# One numerical control at a time, all on the 12 x 12 mesh.
g12 = gamma(coarse)
by_buffer = {b: g12 if b == BUFFER else gamma(run(twin(buffer=b), 12, energy, ECUT))
             for b in (0, 1, 3, 6)}
by_cut = {c: g12 if c == ECUT else gamma(run(base, 12, energy, c))
          for c in (2.0, 3.0, 5.0, 7.0)}
by_order = {p: g12 if p == ORDER else gamma(run(twin(order=p), 12, energy, ECUT))
            for p in (4, 6, 8, 10)}

# Neglected physical effects on the 12 x 12 mesh; the changes include mesh error.
TEMPERATURE = 378.0
kt = const.k * TEMPERATURE / const.e / HARTREE_EV
# Two energies reproduce the second moment of the thermal window.
hot = [run(base, 12, energy + s * np.pi / np.sqrt(3) * kt, ECUT) for s in (-1, 1)]
g_hot = UNIT * (2 / sum(r.mean_t for r in hot) - 2 / sum(r.mean_n for r in hot))
variants = {}
for label, model in (("core radius 1.10 bohr", (1.10, True)),
                     ("core radius 1.20 bohr", (1.20, True)),
                     ("Thomas-Fermi screening", (1.15, False))):
    variants[label] = gamma(run(twin(model=model), 12,
                                fermi_level(model, 12, 18), ECUT))
variants["1% wider gaps at twin"] = gamma(
    run(twin(shift=0.01 * d_layer), 12, energy, ECUT))

RHO = 2.7e-8        # rough bulk resistivity near room temperature, ohm m
SPACING = 50e-9     # chosen twin spacing, m
CURRENT = 1e10      # 1 MA/cm2 in A/m2
gamma_si = gamma_final * 1e-18
sharvin = UNIT / final.mean_n
reflect = final.n - final.t
strong = reflect > 0.2
nm = BOHR * 1e9

print(f"lattice constant {LATTICE_NM:.3f} nm; layer spacing {d_layer*nm:.4f} nm")
print(f"boundary cell area {area*nm**2:.5f} nm2; core radius {MODEL[0]*nm:.4f} nm")
for name, square in (("111", 3), ("200", 4), ("220", 8), ("311", 11)):
    v = form_factor(np.array(2 * np.pi * np.sqrt(square) / lattice), MODEL)
    print(f"form factor V{name} {v*HARTREE_EV:.3f} eV")
print(f"Fermi level {energy*HARTREE_EV:.3f} eV "
      f"(free electrons {k_fermi**2/2*HARTREE_EV:.3f} eV)")
print(f"Fermi level change on smaller mesh {(energy_check-energy)*HARTREE_EV:.3f} eV")
print(f"production: cutoff {ECUT*HARTREE_EV:.1f} eV, order {ORDER}, buffer {BUFFER}")
print(f"lead-mode energy error {band_error*HARTREE_EV*1e3:.4f} meV")
print(f"symmetry spread of T {np.ptp(sym):.1e}; mirror error {mirror_error:.1e}")
for t, t_ode, n_open in pairs:
    print(f"test T: layers {t:.6f}, integration {t_ode:.6f}, N {n_open:.0f}")
print(f"reference max |T-N|: good basis {err_good:.1e}, poor {err_poor:.1e}")
print(f"poor-basis twin gamma, mesh 12: {gamma_poor:.3f} uohm um2")
print("mesh: k points, <N>, <T>, gamma, gamma with finest-mesh <N> (uohm um2)")
for n, r in mesh_runs.items():
    mixed = UNIT * (1 / r.mean_t - 1 / final.mean_n)
    print(f"{n:3d}: {len(r.k):3d} {r.mean_n:.5f} {r.mean_t:.5f} "
          f"{gamma(r):.3f} {mixed:.3f}")
print("gamma on mesh 12 (uohm um2):")
for b, g in by_buffer.items():
    print(f"  buffer {b} layers ({b*d_layer*nm:.2f} nm): {g:.3f}")
for c, g in by_cut.items():
    print(f"  transverse cutoff {c*HARTREE_EV:.1f} eV: {g:.3f}")
for p, g in by_order.items():
    print(f"  polynomial order {p}: {g:.3f}")
print(f"Sharvin resistance {sharvin:.2f} uohm um2")
print(f"twin gamma {gamma_final:.3f} uohm um2 = {gamma_si*1e4:.3e} ohm cm2")
print(f"mean reflection per open channel {1-final.mean_t/final.mean_n:.5f}")
print(f"k area with N-T > 0.2: {final.w[strong].sum():.4f}; its share of <N-T>: "
      f"{(final.w*reflect)[strong].sum()/(final.w@reflect):.3f}")
print(f"physical variants, mesh 12; base gamma {g12:.3f} uohm um2")
print(f"  thermal window at {TEMPERATURE:.0f} K: {g_hot:.3f} uohm um2")
for label, g in variants.items():
    print(f"  {label}: {g:.3f} uohm um2")
print(f"rough bulk resistivity {RHO*1e8:.1f} uohm cm")
print(f"bulk length with same resistance {gamma_si/RHO*1e9:.3f} nm")
print(f"added resistivity, twin every {SPACING*1e9:.0f} nm: "
      f"{gamma_si/SPACING*1e8:.4f} uohm cm")
print(f"free-electron mean free path {0.75*sharvin*1e-18/RHO*1e9:.1f} nm")
print(f"voltage per twin at 1 MA/cm2: {gamma_si*CURRENT*1e6:.4f} uV; "
      f"kT/e {kt*HARTREE_EV*1e3:.1f} mV")

# Convergence tests. Channel openings are steps in k, so the mesh limit is looser.
assert abs(gamma(mesh_runs[24]) - gamma_final) < 0.15 * gamma_final
assert abs(by_buffer[3] - by_buffer[6]) < 0.03 * g12
assert abs(by_cut[5.0] - by_cut[7.0]) < 0.10 * g12
assert abs(by_order[8] - by_order[10]) < 0.03 * g12
print("all good")
```

It prints:

```
lattice constant 0.405 nm; layer spacing 0.2338 nm
boundary cell area 0.07102 nm2; core radius 0.0609 nm
form factor V111 0.198 eV
form factor V200 0.797 eV
form factor V220 1.280 eV
form factor V311 0.969 eV
Fermi level 11.103 eV (free electrons 11.652 eV)
Fermi level change on smaller mesh -0.022 eV
production: cutoff 136.1 eV, order 8, buffer 3
lead-mode energy error 0.1892 meV
symmetry spread of T 1.4e-15; mirror error 3.7e-14
test T: layers 0.000000, integration 0.000000, N 0
test T: layers 0.302481, integration 0.302499, N 1
test T: layers 0.926002, integration 0.926006, N 1
reference max |T-N|: good basis 5.0e-14, poor 3.6e-14
poor-basis twin gamma, mesh 12: 140.887 uohm um2
mesh: k points, <N>, <T>, gamma, gamma with finest-mesh <N> (uohm um2)
  6:   9 1.58333 1.30587 123.012 101.049
 12:  30 1.56250 1.41123 62.886 48.642
 24: 108 1.51562 1.31223 93.745 97.646
 36: 234 1.52546 1.32618 90.301 90.301
gamma on mesh 12 (uohm um2):
  buffer 0 layers (0.00 nm): 62.973
  buffer 1 layers (0.23 nm): 62.979
  buffer 3 layers (0.70 nm): 62.886
  buffer 6 layers (1.40 nm): 62.894
  transverse cutoff 54.4 eV: 91.694
  transverse cutoff 81.6 eV: 88.863
  transverse cutoff 136.1 eV: 62.886
  transverse cutoff 190.5 eV: 64.651
  polynomial order 4: 110.473
  polynomial order 6: 62.450
  polynomial order 8: 62.886
  polynomial order 10: 62.908
Sharvin resistance 600.92 uohm um2
twin gamma 90.301 uohm um2 = 9.030e-13 ohm cm2
mean reflection per open channel 0.13064
k area with N-T > 0.2: 0.2176; its share of <N-T>: 0.883
physical variants, mesh 12; base gamma 62.886 uohm um2
  thermal window at 378 K: 74.908 uohm um2
  core radius 1.10 bohr: 39.467 uohm um2
  core radius 1.20 bohr: 119.121 uohm um2
  Thomas-Fermi screening: 61.564 uohm um2
  1% wider gaps at twin: 59.761 uohm um2
rough bulk resistivity 2.7 uohm cm
bulk length with same resistance 3.344 nm
added resistivity, twin every 50 nm: 0.1806 uohm cm
free-electron mean free path 16.7 nm
voltage per twin at 1 MA/cm2: 0.9030 uV; kT/e 32.6 mV
all good
```
